**Collisionless heat conductance of a 20 nm air gap**

The program tests $h_{FM}=3k_Bp/\sqrt{2\pi mk_BT}$, where $p$ is the pressure, $m$ the mean molecular mass and $T$ the temperature, for fully accommodating walls. It asserts agreement with velocity quadrature and a rotational level sum, and prints 0.1186 MW/(m² K) at 300 K and 760 Torr, which is 0.091 of the continuum value $\kappa/d$ for conductivity $\kappa$ and width $d$. A solver for the linearised BGK equation is asserted to reproduce the derived thin-gap coefficient within 2% and the Fourier slope within 1%. It gives collision factors of 0.884 and 0.845 when the relaxation time is matched to conductivity and to viscosity. Further assertions compare the accommodation factor with a bounce sum, the direct trench fraction with random cosine emission, and the near-field transmission with a solution of the electrostatic matching equations. Material values are rough inputs, so the output sizes the neglected effects and does not predict a particular device.

## Program and output

```python
# Result under test: heat conductance per area of a thin air gap without
# molecular collisions and with full accommodation at both walls,
#     h_FM = 3 kB p / sqrt(2 pi m kB T),
# about 0.12 MW/(m^2 K) at 1 atm and 300 K, roughly a tenth of kappa/d at d = 20 nm.
# p pressure, m mean molecular mass, T temperature, d gap width, kappa gas
# conductivity. Corrections: collisions (relaxation time tau, v0 = sqrt(2 kB T/m),
# delta = d/(v0 tau)), partial accommodation, trench ends, near-field radiation.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

kB, hbar, eV = const.k, const.hbar, const.e
amu = const.atomic_mass
pi = np.pi

# ---------------- inputs (SI); material values are rough typical ones ----------
gap = 20e-9
height = 60e-9
T = 300.0
p = const.atm
fractions = np.array([0.78, 0.21, 0.01])              # N2, O2, Ar
masses = np.array([2 * 14.007, 2 * 15.999, 39.95]) * amu
m = fractions @ masses
kappa_air = 0.026
mu_air = 1.8e-5
kappa_oxide = 1.4
alpha = 0.9
rot_temperature = 2.9                                  # rotational constant / kB, K
vib_temperature = 2300.0                               # O2 vibration quantum / kB, K


# ---------------- collisionless transport from the velocity distribution -------
def emission(temp):
    """Normal momentum and energy per molecule leaving a wall at temp."""
    x, w = np.polynomial.legendre.leggauss(120)
    vmax = 8 * np.sqrt(2 * kB * temp / m)
    v, w = 0.5 * vmax * (x + 1), 0.5 * vmax * w
    boltz = w * np.exp(-m * v**2 / (2 * kB * temp))
    flux = np.sum(v * boltz)
    momentum = np.sum(m * v**2 * boltz) / flux
    normal_energy = np.sum(0.5 * m * v**3 * boltz) / flux
    # each of the two tangential components has an ordinary Maxwell weight
    tangential_energy = 2 * np.sum(0.5 * m * v**2 * boltz) / np.sum(boltz)
    j = np.arange(200)
    level = kB * rot_temperature * j * (j + 1)
    weight = (2 * j + 1) * np.exp(-level / (kB * temp))
    rotation = np.sum(level * weight) / np.sum(weight)
    return momentum, normal_energy + tangential_energy, rotation


def heat_flux_numeric(hot, cold):
    mom1, tr1, rot1 = emission(hot)
    mom2, tr2, rot2 = emission(cold)
    return p / (mom1 + mom2) * (tr1 + rot1 - tr2 - rot2)


def heat_flux_formula(hot, cold):
    return 3 * kB * p * np.sqrt(2 / (pi * m * kB)) * (np.sqrt(hot) - np.sqrt(cold))


h_fm = 3 * kB * p / np.sqrt(2 * pi * m * kB * T)
h_cont = kappa_air / gap
trans_energy = emission(T)[1] / (kB * T)
rot_heat = (emission(T + 1)[2] - emission(T - 1)[2]) / (2 * kB)
h_numeric = heat_flux_numeric(T + 0.5, T - 0.5)
assert abs(trans_energy - 2) < 1e-8
assert abs(rot_heat - 1) < 1e-3
assert abs(h_numeric / h_fm - 1) < 1e-4
assert abs(heat_flux_numeric(450, 300) / heat_flux_formula(450, 300) - 1) < 1e-4
assert abs(h_fm / 1e6 - 0.12) < 0.005
assert 0.08 < h_fm / h_cont < 0.12
finite_dT = heat_flux_formula(T + 50, T - 50) / (100 * h_fm) - 1


# ---------------- collisions: linearised relaxation-time equation --------------
def kinetic_ratio(delta, cells):
    """Heat flux with collisions divided by the collisionless heat flux.

    Unknowns: density and temperature perturbation in every cell and the
    density of wall emission; the last column is the imposed wall temperature.
    a is the number perturbation at normal speed c, b the perturbation of the
    energy in the two tangential and two rotational degrees of freedom.
    """
    x, w = np.polynomial.legendre.leggauss(48)
    t = 0.5 * (x + 1)
    c = 6 * t**2
    wt = 0.5 * w * 12 * t * np.exp(-c**2) / np.sqrt(pi)
    dx = delta / cells
    pass_through = np.exp(-dx / c)[:, None]
    mean_pass = (1 - pass_through) * c[:, None] / dx
    e1 = (c**2 - 0.5)
    ncol = 2 * cells + 2
    density = np.zeros((cells, ncol))
    energy = np.zeros((cells, ncol))
    particle = np.zeros(ncol)
    heat = np.zeros(ncol)
    for sign in (1, -1):
        a = np.zeros((c.size, ncol))
        b = np.zeros((c.size, ncol))
        a[:, -2] = sign
        a[:, -1] = sign * 0.5 * e1
        b[:, -1] = sign * 1.0
        if sign == 1:                                  # emission of the left wall
            particle += (wt * c) @ a
            heat += (wt * c**3) @ a + (wt * c) @ b
        order = range(cells) if sign == 1 else range(cells - 1, -1, -1)
        for i in order:
            src_a = np.zeros_like(a)
            src_b = np.zeros_like(b)
            src_a[:, i] = 1.0
            src_a[:, cells + i] = e1
            src_b[:, cells + i] = 2.0
            da, db = a - src_a, b - src_b
            avg_a, avg_b = src_a + da * mean_pass, src_b + db * mean_pass
            density[i] += wt @ avg_a
            energy[i] += (wt * e1) @ avg_a + wt @ avg_b
            a, b = src_a + da * pass_through, src_b + db * pass_through
        if sign == -1:                                 # arrival at the left wall
            particle -= (wt * c) @ a
            heat -= (wt * c**3) @ a + (wt * c) @ b
    for i in range(cells):
        density[i, i] -= 1.0
        energy[i, cells + i] -= 2.5
    system = np.vstack([density, energy, particle])
    solution = np.linalg.solve(system[:, :-1], -system[:, -1])
    return heat @ np.append(solution, 1.0) / (3 / (2 * np.sqrt(pi)))


v0 = np.sqrt(2 * kB * T / m)
tau_kappa = kappa_air / (3.5 * kB / m * p)
tau_mu = mu_air / p
delta_kappa = gap / (v0 * tau_kappa)
delta_mu = gap / (v0 * tau_mu)
ratio_kappa = kinetic_ratio(delta_kappa, 60)
ratio_mu = kinetic_ratio(delta_mu, 60)
assert abs(kinetic_ratio(delta_kappa, 30) - ratio_kappa) < 1e-3
thin_coefficient = 11 * np.sqrt(pi) / 24
thin_numeric = (1 - kinetic_ratio(1e-3, 10)) / 1e-3
assert abs(thin_numeric / thin_coefficient - 1) < 0.02
# thick gaps: added resistance per added width must follow Fourier's law with
# kappa = (7/2)(kB/m) p tau
slope = (1 / kinetic_ratio(20.0, 200) - 1 / kinetic_ratio(10.0, 100)) / 10
fourier_slope = h_fm * v0 * tau_kappa / kappa_air
assert abs(slope / fourier_slope - 1) < 0.01
# shear stress of the first-order distribution gives viscosity p tau
gh_x, gh_w = np.polynomial.hermite.hermgauss(20)
shear_moment = 4 * (np.sum(gh_w * gh_x**2) / np.sum(gh_w))**2
assert abs(shear_moment - 1) < 1e-10
harmonic = 1 / (1 + h_fm / h_cont)

# ---------------- partial accommodation: follow the energy bounce by bounce ----
acc_factor = alpha / (2 - alpha)
packet, absorbed = alpha, 0.0
for bounce in range(200):
    if bounce % 2 == 0:
        absorbed += alpha * packet                     # hits the opposite wall
    packet *= 1 - alpha
assert abs(absorbed - acc_factor) < 1e-12

# ---------------- finite trench height: cosine emission ------------------------
direct = np.sqrt(1 + (gap / height)**2) - gap / height
rng = np.random.default_rng(7)
samples = 400000
start = height * rng.random(samples)
sin2 = rng.random(samples)
azimuth = 2 * pi * rng.random(samples)
landing = start + gap * np.sqrt(sin2 / (1 - sin2)) * np.cos(azimuth)
direct_random = np.mean((landing > 0) & (landing < height))
assert abs(direct_random - direct) < 0.004
trench_factor = 0.5 * (1 + direct)

# ---------------- near-field radiation between polar walls ---------------------
E_TO, E_LO, damping, eps_inf = 0.13, 0.15, 0.01, 2.0   # eV, eV, eV, none


def permittivity(energy):
    return eps_inf * (1 + (E_LO**2 - E_TO**2)
                      / (E_TO**2 - energy**2 - 1j * damping * energy))


def transmission(energy, kd):
    r = (permittivity(energy) - 1) / (permittivity(energy) + 1)
    decay = np.exp(-2 * kd)
    return 4 * r.imag**2 * decay / np.abs(1 - r**2 * decay)**2


def transmission_matching(energy, kd):
    """Dissipation in wall 2 from fluctuating polarisation in wall 1."""
    eps, e = permittivity(energy), np.exp(-kd)
    # unknowns: reflected wave, two waves in the gap, wave in wall 2
    matrix = np.array([[1, -1, -1, 0], [eps, 1, -1, 0],
                       [0, e, 1 / e, -1], [0, -e, 1 / e, eps]], dtype=complex)
    wave = np.linalg.solve(matrix, np.array([-1, eps, 0, 0], dtype=complex))
    # integrate source depth and absorption depth numerically, in units of 1/k
    s = np.linspace(0, 20, 20001)
    depth = trapezoid(np.exp(-2 * s), s)
    source = 2 * (2 * eps.imag) / (4 * abs(eps)**2) * depth
    absorption = 2 * eps.imag * 2 * depth
    return source * absorption * abs(wave[3])**2


for test_energy, test_kd in ((0.10, 0.4), (0.135, 0.8), (0.145, 1.5), (0.17, 0.3)):
    exact = transmission_matching(test_energy, test_kd)
    assert abs(transmission(test_energy, test_kd) / exact - 1) < 1e-4


def near_field(n_energy, n_k):
    energy = np.linspace(0.002, 0.5, n_energy)
    kd = np.linspace(0, 15, n_k)
    trans = transmission(energy[:, None], kd[None, :])
    assert trans.max() < 1 + 1e-9
    modes = trapezoid(kd * trans, kd, axis=1) / (2 * pi * gap**2)
    x = energy * eV / (kB * T)
    heat_capacity = kB * x**2 * np.exp(-x) / (1 - np.exp(-x))**2
    return trapezoid(heat_capacity * modes, energy * eV / hbar) / (2 * pi)


h_near = near_field(1200, 1200)
assert abs(near_field(600, 600) / h_near - 1) < 0.01
h_black = 4 * const.sigma * T**3
retardation = E_LO * eV / hbar * gap / const.c

# ---------------- other neglected effects --------------------------------------
carried = np.array([3.0, 3.0, 2.0])
mixture = (fractions @ (carried / np.sqrt(masses))) / (3 / np.sqrt(m)) - 1
y = vib_temperature / T
vibration = fractions[1] * y**2 * np.exp(-y) / (1 - np.exp(-y))**2 / 3
h_oxide = kappa_oxide / gap
T_use = 400.0
h_open = 3 * kB * p / np.sqrt(2 * pi * m * kB * T_use)
h_closed = h_open * T_use / T
p_seal, T_seal = 5 * const.torr, 673.0
p_cold = p_seal * T / T_seal
h_sealed = h_fm * p_cold / p

MW = 1e6
print(f"gap width: {gap*1e9:.0f} nm; trench height: {height*1e9:.0f} nm")
print(f"temperature: {T:.0f} K; pressure: {p/const.torr:.0f} Torr")
print("fractions N2, O2, Ar:", fractions)
print(f"mean molecular mass: {m/amu:.2f} u")
print(f"air conductivity (rough): {kappa_air:.3f} W/(m K)")
print(f"air viscosity (rough): {mu_air:.1e} Pa s")
print(f"one-way molecular flux: {p/np.sqrt(2*pi*m*kB*T):.3e} 1/(m^2 s)")
print(f"translational energy per emitted molecule: {trans_energy:.4f} kB T")
print(f"rotational heat capacity from levels: {rot_heat:.4f} kB")
print(f"h collisionless, formula: {h_fm/MW:.4f} MW/(m^2 K)")
print(f"h collisionless, quadrature: {h_numeric/MW:.4f} MW/(m^2 K)")
print(f"h collisionless: {h_fm*1e-4:.2f} W/(cm^2 K)")
print(f"h continuum: {h_cont/MW:.3f} MW/(m^2 K)")
print(f"ratio collisionless/continuum: {h_fm/h_cont:.4f}")
print(f"crossover gap: {kappa_air/h_fm*1e9:.0f} nm")
print(f"thermal speed v0: {v0:.1f} m/s")
print(f"tau from conductivity: {tau_kappa*1e9:.3f} ns")
print(f"tau from viscosity: {tau_mu*1e9:.3f} ns")
mean_speed = 2 * v0 / np.sqrt(pi)
print(f"mean path, conductivity tau: {mean_speed*tau_kappa*1e9:.0f} nm")
print(f"mean path, viscosity tau: {mean_speed*tau_mu*1e9:.0f} nm")
print(f"delta, conductivity tau: {delta_kappa:.3f}; viscosity tau: {delta_mu:.3f}")
print(f"thin-gap coefficient: formula {thin_coefficient:.4f}, solver {thin_numeric:.4f}")
print(f"Fourier slope: formula {fourier_slope:.4f}, solver {slope:.4f}")
print(f"collision factor, conductivity tau: {ratio_kappa:.3f}")
print(f"collision factor, viscosity tau: {ratio_mu:.3f}")
print(f"collision factor, harmonic sum: {harmonic:.3f}")
print(f"h with collisions, conductivity tau: {h_fm*ratio_kappa/MW:.4f} MW/(m^2 K)")
print(f"h with collisions, viscosity tau: {h_fm*ratio_mu/MW:.4f} MW/(m^2 K)")
print(f"accommodation (rough): {alpha:.1f}; factor: {acc_factor:.3f}")
print(f"direct trench fraction: formula {direct:.4f}, random {direct_random:.4f}")
print(f"trench factor with floating end caps: {trench_factor:.3f}")
print(f"mixture correction: {100*mixture:.2f} %")
print(f"O2 vibration quantum (rough): {vib_temperature:.0f} K")
print(f"vibration correction: {100*vibration:.2f} %")
print(f"correction for walls at {T+50:.0f} and {T-50:.0f} K: {100*finite_dT:.2f} %")
print(f"oxide conductivity (rough): {kappa_oxide:.1f} W/(m K)")
print(f"h of 20 nm oxide: {h_oxide/MW:.0f} MW/(m^2 K)")
print(f"oxide film resistance / gas resistance: {100*h_fm/h_oxide:.2f} %")
print(f"wall phonon energies TO, LO (rough): {E_TO:.2f}, {E_LO:.2f} eV")
print(f"wall damping (rough): {damping:.2f} eV; eps_inf: {eps_inf:.1f}")
print(f"near-field radiation: {h_near:.0f} W/(m^2 K)")
print(f"near-field / collisionless gas: {100*h_near/h_fm:.2f} %")
print(f"retardation parameter omega d/c: {retardation:.4f}")
print(f"blackbody radiation: {h_black:.2f} W/(m^2 K)")
print(f"h at {T_use:.0f} K, fixed pressure: {h_open/MW:.4f} MW/(m^2 K)")
print(f"h at {T_use:.0f} K, fixed density: {h_closed/MW:.4f} MW/(m^2 K)")
print(f"sealing: {p_seal/const.torr:.0f} Torr at {T_seal:.0f} K")
print(f"sealed-gap pressure at 300 K: {p_cold/const.torr:.2f} Torr")
print(f"sealed-gap gas conductance at 300 K: {h_sealed:.0f} W/(m^2 K)")
print("no test failed")
```

It prints:

```
gap width: 20 nm; trench height: 60 nm
temperature: 300 K; pressure: 760 Torr
fractions N2, O2, Ar: [0.78 0.21 0.01]
mean molecular mass: 28.97 u
air conductivity (rough): 0.026 W/(m K)
air viscosity (rough): 1.8e-05 Pa s
one-way molecular flux: 2.864e+27 1/(m^2 s)
translational energy per emitted molecule: 2.0000 kB T
rotational heat capacity from levels: 1.0000 kB
h collisionless, formula: 0.1186 MW/(m^2 K)
h collisionless, quadrature: 0.1186 MW/(m^2 K)
h collisionless: 11.86 W/(cm^2 K)
h continuum: 1.300 MW/(m^2 K)
ratio collisionless/continuum: 0.0912
crossover gap: 219 nm
thermal speed v0: 415.0 m/s
tau from conductivity: 0.255 ns
tau from viscosity: 0.178 ns
mean path, conductivity tau: 120 nm
mean path, viscosity tau: 83 nm
delta, conductivity tau: 0.189; viscosity tau: 0.271
thin-gap coefficient: formula 0.8124, solver 0.8088
Fourier slope: formula 0.4836, solver 0.4829
collision factor, conductivity tau: 0.884
collision factor, viscosity tau: 0.845
collision factor, harmonic sum: 0.916
h with collisions, conductivity tau: 0.1048 MW/(m^2 K)
h with collisions, viscosity tau: 0.1002 MW/(m^2 K)
accommodation (rough): 0.9; factor: 0.818
direct trench fraction: formula 0.7208, random 0.7208
trench factor with floating end caps: 0.860
mixture correction: -0.13 %
O2 vibration quantum (rough): 2300 K
vibration correction: 0.19 %
correction for walls at 350 and 250 K: 0.35 %
oxide conductivity (rough): 1.4 W/(m K)
h of 20 nm oxide: 70 MW/(m^2 K)
oxide film resistance / gas resistance: 0.17 %
wall phonon energies TO, LO (rough): 0.13, 0.15 eV
wall damping (rough): 0.01 eV; eps_inf: 2.0
near-field radiation: 2564 W/(m^2 K)
near-field / collisionless gas: 2.16 %
retardation parameter omega d/c: 0.0152
blackbody radiation: 6.12 W/(m^2 K)
h at 400 K, fixed pressure: 0.1027 MW/(m^2 K)
h at 400 K, fixed density: 0.1370 MW/(m^2 K)
sealing: 5 Torr at 673 K
sealed-gap pressure at 300 K: 2.23 Torr
sealed-gap gas conductance at 300 K: 348 W/(m^2 K)
no test failed
```
